# Why Nonlinear Landauer Currents Need a Channel Potential That Follows Every Voltage: test program

```python
"""
Result under test: at nonzero source-drain bias, a Landauer current whose
transmission rises with energy is unchanged by a common shift of ALL voltages
only if the channel potential phi shifts equally, i.e. the responses
u_k = d phi/d V_k add to one.
I = J(phi-V_S) - J(phi-V_D),  J(x) = (e/h) int T(eps) f0(eps-e x) d eps.
When all voltages, gate included, are small:
I = (V_D-V_S) [G + J2 (phi-(V_S+V_D)/2)], G=J'(0), J2=J''(0).
Order of terminals: source S, drain D, gate G.  Energies in eV, mu0 = 0,
reservoir levels -V_k, barrier top = barrier - phi.  Current per width in A/m,
numerically equal to uA/um.  t = uniform transmission beyond the barrier.
Device parameters are rough values in the regime of monolayer MoS2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

e, h, hbar = const.e, const.h, const.hbar
temperature = 300.0
kT = const.k * temperature / e
mass = 0.5 * const.m_e
degeneracy = 4
barrier = 0.10
length = 10e-9
thickness, permittivity = 5e-9, 20.0
cap_gate = permittivity * const.epsilon_0 / thickness
caps = np.array([0.10, 0.06, 1.0]) * cap_gate
dos = degeneracy * mass * e / (2 * np.pi * hbar**2)      # per m^2 per eV
k_thermal = np.sqrt(2 * mass * kT * e) / hbar
current_unit = degeneracy * e / h * kT * e * k_thermal / np.pi

# Gauss nodes for s = sqrt(energy above barrier / kT)
nodes, weights = np.polynomial.legendre.leggauss(240)
s = 4.5 * (nodes + 1)
ws = 4.5 * weights


def eta(x):
    return (x - barrier) / kT


def J(x):
    return current_unit * np.sum(ws * 2 * s**2 * expit(eta(x) - s**2))


def J_first(x):
    f = expit(eta(x) - s**2)
    return current_unit / kT * np.sum(ws * 2 * s**2 * f * (1 - f))


def J_second(x):
    f = expit(eta(x) - s**2)
    return current_unit / kT**2 * np.sum(ws * f * (1 - f))


def density(x):
    return dos * kT * np.logaddexp(0.0, eta(x))


def sheet_density(phi, volts, t=1.0):
    return ((1 - t / 2) * density(phi - volts[0])
            + t / 2 * density(phi - volts[1]))


def solve_phi(volts, t=1.0):
    def balance(phi):
        return (np.sum(caps * (phi - volts))
                + e * (sheet_density(phi, volts, t) - density(0.0)))
    return brentq(balance, min(volts) - 1, max(volts) + 1,
                  xtol=1e-15, rtol=1e-15)


def current(phi, volts, t=1.0):
    return t * (J(phi - volts[0]) - J(phi - volts[1]))


def full_current(volts, t=1.0):
    return current(solve_phi(volts, t), volts, t)


def responses(phi, volts, t=1.0):
    quantum = e * dos * np.array([
        (1 - t / 2) * expit(eta(phi - volts[0])),
        t / 2 * expit(eta(phi - volts[1])), 0.0])
    return (caps + quantum) / np.sum(caps + quantum), quantum


def numerical_responses(volts, t=1.0, step=1e-5):
    return np.array([(solve_phi(volts + step * d, t)
                      - solve_phi(volts - step * d, t)) / (2 * step)
                     for d in np.eye(3)])


def landauer_quad(modes, edge, volts):
    """Landauer integral on laboratory energies; modes per unit width."""
    def integrand(E):
        return modes(E - edge) * (expit(-(E + volts[0]) / kT)
                                  - expit(-(E + volts[1]) / kT))
    top = 1.2
    points = [p for p in (-volts[0], -volts[1]) if edge < p < top]
    value = quad(integrand, edge, top, points=points or None,
                 limit=400, epsabs=0, epsrel=1e-9)[0]
    return degeneracy * e**2 / h * value


def band_modes(energy):
    return np.sqrt(2 * mass * e * max(energy, 0.0)) / (np.pi * hbar)


# Wave transmission through an arbitrary one-dimensional profile
spacing = 0.15e-9
hop = hbar**2 / (2 * mass * spacing**2) / e
x_grid = (np.arange(401) - 200) * spacing


def wave_transmission(E, profile):
    ka_left = np.arccos(1 - (E - profile[0]) / (2 * hop))
    ka_right = np.arccos(1 - (E - profile[-1]) / (2 * hop))
    after, here = np.exp(1j * ka_right), np.ones_like(E, dtype=complex)
    for i in range(len(profile) - 1, -1, -1):
        before = (2 + (profile[i] - E) / hop) * here - after
        after, here = here, before
    # now 'after' is the first site and 'here' the lead site to its left
    incident = (after * np.exp(1j * ka_left) - here) / (2j * np.sin(ka_left))
    return np.sin(ka_right) / np.sin(ka_left) / np.abs(incident)**2


source_density = 3e17
source_depth = kT * np.log(np.expm1(source_density / (dos * kT)))


def wave_current(phi, volts):
    top = barrier - phi
    lead_s, lead_d = -source_depth - volts[0], -source_depth - volts[1]
    lead = np.where(x_grid < 0, lead_s, lead_d)
    profile = top - (top - lead) * np.tanh(x_grid / (length / 2))**2
    E = np.linspace(-0.5, 0.6, 2000)
    dE = E[1] - E[0]
    E = E[E > max(profile[0], profile[-1]) + 1e-9]

    def transverse(v):
        return k_thermal / np.pi * (
            expit(-(E[:, None] + v) / kT - s**2) @ ws)
    flux = wave_transmission(E, profile) * (transverse(volts[0])
                                            - transverse(volts[1]))
    return degeneracy * e**2 / h * np.sum(flux) * dE


# Bias point and tests of current and electrostatic response
bias = np.array([0.0, 0.3, 0.4])
shift = 0.1
phi_bias = solve_phi(bias)
I_bias = current(phi_bias, bias)
direct = landauer_quad(band_modes, barrier - phi_bias, bias)
assert abs(direct / I_bias - 1) < 1e-6
phi_shifted = solve_phi(bias + shift)
direct_shifted = landauer_quad(band_modes, barrier - phi_shifted, bias + shift)
assert abs(phi_shifted - phi_bias - shift) < 1e-11
assert abs(direct_shifted / direct - 1) < 1e-6

zero = np.zeros(3)
u_ref, cq_ref = responses(0.0, zero)
u_bias, cq_bias = responses(phi_bias, bias)
assert np.allclose(u_ref, numerical_responses(zero), atol=1e-6)
assert np.allclose(u_bias, numerical_responses(bias), atol=1e-6)
assert abs(np.sum(numerical_responses(bias)) - 1) < 1e-7

# Linear and quadratic currents, extracted from the full nonlinear solution
G, J2 = J_first(0.0), J_second(0.0)
small = np.array([0.3e-3, 1.0e-3, -0.6e-3])
plus, minus = full_current(small), full_current(-small)
linear = G * (small[1] - small[0])
quadratic = J2 * (small[1] - small[0]) * (
    u_ref @ small - (small[0] + small[1]) / 2)
assert abs((plus - minus) / 2 / linear - 1) < 5e-3
assert abs((plus + minus) / 2 / quadratic - 1) < 5e-3

# Frozen potential close to equilibrium: quadratic violation
tiny = np.array([0.0, 1e-4, 0.0])
phi_tiny = solve_phi(tiny)
tiny_change = current(phi_tiny, tiny + 1e-4) - current(phi_tiny, tiny)
assert abs(tiny_change / (-J2 * 1e-4 * 1e-4) - 1) < 1e-2
demo = np.array([0.0, 0.01, 0.0])
phi_demo = solve_phi(demo)
demo_current = current(phi_demo, demo)
demo_change = current(phi_demo, demo + 0.01) - demo_current
demo_formula = -J2 * 0.01 * 0.01

# Leave out the response to one terminal at a time
slope = J_first(phi_bias - bias[0]) - J_first(phi_bias - bias[1])
assert slope > 0
omitted = []
for k in range(3):
    v = 1e-5
    seen = bias + v
    seen[k] = bias[k]
    change = current(solve_phi(seen), bias + v) - I_bias
    assert abs(change / (-slope * u_bias[k] * v) - 1) < 5e-3
    seen = bias + shift
    seen[k] = bias[k]
    omitted.append(current(solve_phi(seen), bias + shift))
    assert abs(omitted[-1] / I_bias - 1) > 1e-3
frozen = current(phi_bias, bias + shift)
assert frozen < 0.5 * I_bias

# A source-tied potential passes the shift test but misses the gate action
tied = landauer_quad(band_modes, barrier - bias[0], bias)
tied_shifted = landauer_quad(band_modes, barrier - bias[0] - shift,
                            bias + shift)
assert abs(tied_shifted / tied - 1) < 1e-6
assert tied < 0.5 * I_bias

# Constant transmission is an exception: frozen potential also passes
flat = landauer_quad(lambda energy: 1.0, -1.2, bias)
flat_shifted = landauer_quad(lambda energy: 1.0, -1.2, bias + shift)
assert abs(flat_shifted / flat - 1) < 1e-6

# Wave solver against the solvable sech-squared barrier
height, width = 0.10, 1.5e-9
test_E = np.array([0.03, 0.07, 0.10, 0.15, 0.20])
numeric_T = wave_transmission(test_E, height / np.cosh(x_grid / width)**2)
wave_number = np.sqrt(2 * mass * e * test_E) / hbar
a = np.sinh(np.pi * wave_number * width)**2
b = np.cosh(np.pi / 2 * np.sqrt(
    8 * mass * height * e * width**2 / hbar**2 - 1))**2
assert np.max(np.abs(numeric_T - a / (a + b))) < 1e-2

# Quantum barrier: same shift test, with reservoir band edges included
wave_shift = 0.05
I_wave = wave_current(phi_bias, bias)
wave_all = wave_current(phi_bias + wave_shift, bias + wave_shift)
wave_frozen = wave_current(phi_bias, bias + wave_shift)
classical_fraction = current(phi_bias, bias + wave_shift) / I_bias
assert abs(wave_all / I_wave - 1) < 1e-3
assert abs(wave_frozen / I_wave - classical_fraction) < 0.1

# Sizes of neglected effects
mobility = 50e-4
thermal_speed = np.sqrt(2 * kT * e / (np.pi * mass))
free_path = 2 * kT * mobility / thermal_speed
t_scatter = free_path / (free_path + length)
phi_scatter = solve_phi(bias, t_scatter)
I_scatter = current(phi_scatter, bias, t_scatter)
assert abs(full_current(bias + shift, t_scatter) / I_scatter - 1) < 1e-9
assert np.allclose(responses(phi_scatter, bias, t_scatter)[0],
                   numerical_responses(bias, t_scatter), atol=1e-6)
scatter_frozen = current(phi_scatter, bias + shift, t_scatter) / I_scatter
contact = 300e-6                                         # ohm metre, each


def contact_balance(I):
    inner = bias + np.array([I * contact, -I * contact, 0.0])
    return full_current(inner, t_scatter) - I


I_contact = brentq(contact_balance, 0.0, bias[1] / (2 * contact))
N_bias = sheet_density(phi_bias, bias)
oxide_field = e * N_bias / (permittivity * const.epsilon_0)
gate_mass, gate_barrier = 0.15 * const.m_e, 1.5
gate_exponent = 2 * thickness * np.sqrt(2 * gate_mass * gate_barrier * e) / hbar
valley_gap, valley_weight = 0.20, 6 * 0.75 / (4 * 0.5)
upper_ratio = valley_weight * np.logaddexp(
    0, eta(phi_bias) - valley_gap / kT) / np.logaddexp(0, eta(phi_bias))
heated_length, interface_conductance = 100e-9, 15e6
heating = I_contact * bias[1] / heated_length / interface_conductance


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Thermal energy", kT, "eV")
show("Effective mass / electron mass", mass / const.m_e)
show("Spin-valley degeneracy", degeneracy)
show("Channel length", length * 1e9, "nm")
show("Insulator thickness", thickness * 1e9, "nm")
show("Insulator relative permittivity", permittivity)
print("Capacitances S, D, G (uF/cm2):", np.round(caps * 100, 3))
show("Reference barrier above mu0", barrier, "eV")
print("Bias voltages S, D, G (V):", bias)
show("Common shift", shift, "V")
print("Reference responses u_S, u_D, u_G:", np.round(u_ref, 4))
print("Reference quantum cap. S, D, G (uF/cm2):", np.round(cq_ref * 100, 3))
print("Bias responses u_S, u_D, u_G:", np.round(u_bias, 4))
print("Bias quantum cap. S, D, G (uF/cm2):", np.round(cq_bias * 100, 3))
show("Reference conductance G", G, "uA/(um V)")
show("Reference second derivative J2", J2, "uA/(um V^2)")
show("10 mV drain bias: current", demo_current, "uA/um")
show("10 mV shift, frozen: exact change", demo_change, "uA/um")
show("10 mV shift, frozen: quadratic law", demo_formula, "uA/um")
show("Channel potential at bias", phi_bias, "V")
show("Channel potential after shift", phi_shifted, "V")
show("Barrier top minus source level", barrier - phi_bias + bias[0], "eV")
show("Barrier-top sheet density", N_bias * 1e-4, "cm^-2")
show("dI/dphi at fixed terminals", slope, "uA/(um V)")
show("Ballistic current before shift", I_bias, "uA/um")
show("Shifted current, full response", direct_shifted, "uA/um")
show("Shifted current, frozen potential", frozen, "uA/um")
for name, value in zip(("source", "drain", "gate"), omitted):
    show(f"Shifted current, {name} response omitted", value, "uA/um")
show("Source-tied current, before shift", tied, "uA/um")
show("Source-tied current, after shift", tied_shifted, "uA/um")
show("Wave / ballistic current", I_wave / I_bias)
show("Wave test shift", wave_shift, "V")
show("Wave current ratio, full shift", wave_all / I_wave, digits=6)
show("Wave current ratio, frozen barrier", wave_frozen / I_wave)
show("Ballistic ratio, frozen barrier", classical_fraction)
show("Rough mobility", mobility * 1e4, "cm2/Vs")
show("Mean free path, non-degenerate estimate", free_path * 1e9, "nm")
show("Scattering transmission", t_scatter)
show("Current with scattering", I_scatter, "uA/um")
show("Frozen/full ratio with scattering, 0.1 V shift", scatter_frozen)
show("Rough resistance per contact", contact * 1e6, "ohm um")
show("Current with scattering and contacts", I_contact, "uA/um")
show("Insulator field from channel charge", oxide_field * 1e-8, "MV/cm")
print(f"Gate tunnelling factor (rough {gate_barrier} eV, "
      f"{gate_mass/const.m_e:.2f} m0): {np.exp(-gate_exponent):.2e}")
show("Rough upper-valley offset", valley_gap, "eV")
show("Upper/lower valley density at barrier top", upper_ratio)
print(f"Heating inputs: {heated_length*1e9:.0f} nm, "
      f"{interface_conductance*1e-6:.0f} MW/(m2 K)")
show("Temperature rise with scattering and contacts", heating, "K")
print("checks complete")
```

Printed output:

```
Temperature: 300 K
Thermal energy: 0.02585 eV
Effective mass / electron mass: 0.5
Spin-valley degeneracy: 4
Channel length: 10 nm
Insulator thickness: 5 nm
Insulator relative permittivity: 20
Capacitances S, D, G (uF/cm2): [0.354 0.213 3.542]
Reference barrier above mu0: 0.1 eV
Bias voltages S, D, G (V): [0.  0.3 0.4]
Common shift: 0.1 V
Reference responses u_S, u_D, u_G: [0.1897 0.1638 0.6465]
Reference quantum cap. S, D, G (uF/cm2): [0.685 0.685 0.   ]
Bias responses u_S, u_D, u_G: [0.8623 0.0078 0.1299]
Bias quantum cap. S, D, G (uF/cm2): [2.3163e+01 1.0000e-03 0.0000e+00]
Reference conductance G: 524.3 uA/(um V)
Reference second derivative J2: 1.999e+04 uA/(um V^2)
10 mV drain bias: current: 4.611 uA/um
10 mV shift, frozen: exact change: -1.466 uA/um
10 mV shift, frozen: quadratic law: -1.999 uA/um
Channel potential at bias: 0.1209 V
Channel potential after shift: 0.2209 V
Barrier top minus source level: -0.02095 eV
Barrier-top sheet density: 6.362e+12 cm^-2
dI/dphi at fixed terminals: 2.401e+04 uA/(um V)
Ballistic current before shift: 914.2 uA/um
Shifted current, full response: 914.2 uA/um
Shifted current, frozen potential: 30.43 uA/um
Shifted current, source response omitted: 49.74 uA/um
Shifted current, drain response omitted: 894.8 uA/um
Shifted current, gate response omitted: 619.1 uA/um
Source-tied current, before shift: 13.65 uA/um
Source-tied current, after shift: 13.65 uA/um
Wave / ballistic current: 1.01
Wave test shift: 0.05 V
Wave current ratio, full shift: 1
Wave current ratio, frozen barrier: 0.2292
Ballistic ratio, frozen barrier: 0.2111
Rough mobility: 50 cm2/Vs
Mean free path, non-degenerate estimate: 3.398 nm
Scattering transmission: 0.2536
Current with scattering: 134.6 uA/um
Frozen/full ratio with scattering, 0.1 V shift: 0.02749
Rough resistance per contact: 300 ohm um
Current with scattering and contacts: 118.1 uA/um
Insulator field from channel charge: 0.5756 MV/cm
Gate tunnelling factor (rough 1.5 eV, 0.15 m0): 2.79e-11
Rough upper-valley offset: 0.2 eV
Upper/lower valley density at barrier top: 0.001874
Heating inputs: 100 nm, 15 MW/(m2 K)
Temperature rise with scattering and contacts: 23.63 K
checks complete
```
